# The Image Plane of a Metal Surface as an Induced-Charge Centroid: a program that tests the result

```python
"""Image plane of a metal surface = centroid of the charge induced by a weak
uniform perpendicular field.

Result under test: a static charge q at height z outside a metal has energy
W = -q^2/(4 (z - z0)) at large z (Hartree atomic units), z0 = centroid.
Symbols: z outward coordinate, k lateral wavevector, g(k) reflection factor:
potential outside = exp(kz) - g exp(-kz).  X is the matrix that turns a
potential energy (of an electron) into an induced electron density.
Model 1: local screening with lateral corrugation.  Model 2: jellium slab, LDA.
"""
import numpy as np
from numpy.linalg import solve, eigh
from scipy.linalg import block_diag
from scipy.integrate import quad
from scipy.constants import physical_constants as pc

pi = np.pi
NM = pc["Bohr radius"][0] * 1e9
EV = pc["Hartree energy in eV"][0]
MVCM = pc["atomic unit of electric field"][0] / 1e8
KB_EV = pc["Boltzmann constant in eV/K"][0]


def coulomb(z, h, k):
    """Potential of charged sheets with lateral wavevector k."""
    dist = np.abs(z[:, None] - z[None, :])
    if k == 0:
        return -2 * pi * h * dist
    return 2 * pi * h / k * np.exp(-k * dist)


def reflection(X, z, h, k, G=(0.0,), f=0.0):
    """g(k) from the self-consistent response to exp(kz)."""
    K = block_diag(*[coulomb(z, h, abs(k + g)) for g in G])
    K = K + f * np.eye(len(K))
    ext = np.zeros(len(K))
    ext[:len(z)] = np.exp(k * z)
    dn = solve(np.eye(len(K)) - X @ K, X @ ext)[:len(z)]
    return -2 * pi * h / k * (np.exp(k * z) @ dn)


def uniform_field(X, z, h, G=(0.0,), f=0.0):
    """Grounded metal, field on its right side only.
    Returns the centroid and the zero of the extrapolated vacuum potential."""
    K = block_diag(*[coulomb(z, h, abs(g)) for g in G])
    K = K + f * np.eye(len(K))
    size, n = len(K), len(z)
    one, lin = np.zeros(size), np.zeros(size)
    one[:n], lin[:n] = 1.0, z
    M = np.zeros((size + 1, size + 1))
    M[:size, :size] = np.eye(size) - X @ K
    M[:size, size] = -X @ one
    M[size, :size] = h * one
    sol = solve(M, np.append(X @ lin, -1 / (2 * pi)))
    dn, const = sol[:n], sol[size]
    centroid = (z @ dn) / dn.sum()
    v_out = z[-1] + const + (coulomb(z, h, 0) @ dn)[-1]
    return centroid, z[-1] - v_out / 2


def image_energy(g_of_k, height, nodes=12):
    """W = -(1/2) integral of g(k) exp(-2 k height) dk, by Gauss-Laguerre."""
    x, w = np.polynomial.laguerre.laggauss(nodes)
    vals = np.array([g_of_k(t / (2 * height)) for t in x])
    return -(w @ vals) / (4 * height)


# ---------- Model 1: corrugated metal with local screening ----------
h1 = 0.1
z1 = -14 + h1 * np.arange(200)
kappa, corr, G1 = 1.2, 0.4, 2.0
Gs = (0.0, G1, -G1)
profile = kappa**2 / (1 + np.exp(z1 / 0.5))
order = [0, 1, -1]
fourier = {0: 1.0, 1: corr, 2: 0.0}
X1 = np.block([[np.diag(-profile / (4 * pi) * fourier[abs(a - b)])
                for b in order] for a in order])
d1, zero1 = uniform_field(X1, z1, h1, Gs)
assert abs(d1 - zero1) < 1e-4


def g1(k):
    return reflection(X1, z1, h1, k, Gs)


dev_k = [np.log(g1(k)) / (2 * k) - d1 for k in (0.1, 0.05)]
ratio_k = dev_k[0] / dev_k[1]
assert abs(dev_k[1]) < 5e-3
assert abs(ratio_k - 4) < 0.25
heights1 = (10.0, 20.0)
plane1 = [s + 1 / (4 * image_energy(g1, s)) for s in heights1]
dev_w = [p - d1 for p in plane1]
ratio_w = dev_w[0] / dev_w[1]
expected_w = ((heights1[1] - d1) / (heights1[0] - d1))**2
assert abs(dev_w[1]) < 5e-3
assert abs(ratio_w / expected_w - 1) < 0.15

# ---------- Model 2: jellium slab, Kohn-Sham LDA ----------
a_lat = 0.405 / NM                    # rough fcc aluminium lattice constant
layers = 9
spacing = a_lat / np.sqrt(3)          # (111) layer spacing
L = layers * spacing
n0 = 12 / a_lat**3                    # three electrons per atom
rs = (3 / (4 * pi * n0))**(1 / 3)
kF = (3 * pi**2 * n0)**(1 / 3)
inside, outside = 180, 56
N = inside + 2 * outside
h = L / inside
zc = (np.arange(N) - (N - 1) / 2) * h   # from the slab centre
zr = zc - L / 2                         # from the right jellium edge
back = np.where(np.abs(zc) < L / 2, n0, 0.0)
idx = np.arange(1, N + 1)
S = np.sqrt(2 / (N + 1)) * np.sin(pi * np.outer(idx, idx) / (N + 1))
T = (S * (0.5 * (idx * pi / ((N + 1) * h))**2)) @ S
KH = coulomb(zc, h, 0)


def vxc(n):
    """Slater exchange and Perdew-Zunger correlation, for rs >= 1."""
    n = np.maximum(n, 1e-14)
    r = (3 / (4 * pi * n))**(1 / 3)
    b1, b2 = 1.0529 * np.sqrt(r), 0.3334 * r
    den = 1 + b1 + b2
    vc = -0.1423 * (1 + 7 / 6 * b1 + 4 / 3 * b2) / den**2
    return -(3 * n / pi)**(1 / 3) + vc


def fxc(n):
    n = np.maximum(n, 1e-14)
    t = 1e-4
    return (vxc(n * (1 + t)) - vxc(n * (1 - t))) / (2 * t * n)


def occupy(v):
    """Subbands, Fermi level and density at fixed electron number."""
    eps, C = eigh(T + np.diag(v))
    cand = (pi * n0 * L + np.cumsum(eps)) / np.arange(1, N + 1)
    m = int(np.argmax(cand[:-1] <= eps[1:])) + 1
    mu = cand[m - 1]
    n = (C[:, :m]**2) @ (mu - eps[:m]) / (pi * h)
    return eps, C, m, mu, n


def chi0(state, q):
    """Static independent-electron response at lateral wavevector q."""
    eps, C, m, mu, _ = state
    q = max(q, 1e-6)
    X = np.zeros((N, N))
    for i in range(m):
        kf2 = 2 * (mu - eps[i])
        A = eps[i] - eps - q * q / 2
        disc = A * A - q * q * kf2
        root = np.sqrt(np.maximum(disc, 0))
        w = np.where(disc > 0,
                     2 / pi * np.sign(A) * kf2 / (np.abs(A) + root),
                     2 * A / (pi * q * q))
        X += np.outer(C[:, i], C[:, i]) * ((C * w) @ C.T)
    return X / h


def self_consistent(v, field):
    """Newton iteration on the Kohn-Sham potential."""
    for _ in range(50):
        state = occupy(v)
        n = state[4]
        res = field * zc + KH @ (n - back) + vxc(n) - v
        if np.max(np.abs(res)) < 1e-9:
            return v, state
        X = chi0(state, 0)
        col = X.sum(axis=1)
        X = X - np.outer(col, col) / col.sum()     # fixed electron number
        dv = solve(np.eye(N) - (KH + np.diag(fxc(n))) @ X, res)
        v = v + dv * min(1.0, 0.1 / np.max(np.abs(dv)))
    raise AssertionError("Kohn-Sham iteration did not converge")


v_start = -(kF**2 / 2 + 0.14) / (1 + np.exp((np.abs(zc) - L / 2 - 1) / 0.8))
v0, ground = self_consistent(v_start, 0.0)
n_ground, mu0 = ground[4], ground[3]
assert (3 / (4 * pi * n_ground.max()))**(1 / 3) > 1
work = -mu0
assert work > 0

# Road A: finite uniform field across the slab; chi0 only steers the iteration
F = 0.002
_, biased = self_consistent(v0, F)
dn = biased[4] - n_ground
odd = (dn - dn[::-1]) / 2
screening = -4 * pi * h * odd[zc > 0].sum() / F
moment = h * (zc @ odd) / 2
d_field = moment / (-F / (4 * pi)) - L / 2
shift = abs((biased[3] - mu0) / F)       # plane shift, opposite on two sides
assert abs(screening - 1) < 0.02

# Road B: linear response to a one-sided uniform field
f0 = fxc(n_ground)
d_lin, zero_lin = uniform_field(chi0(ground, 0), zr, h, f=f0)


def g2(q):
    return reflection(chi0(ground, q), zr, h, q, f=f0)


# Road C: finite wavevector, no uniform field anywhere
q_small = 1e-3
d_slope = np.log(g2(q_small)) / (2 * q_small)
assert abs(d_slope - zero_lin) < 0.03
# slab of finite thickness: size oscillations separate road C from the
# centroids of roads A and B
assert abs(d_lin - d_field) < 0.1
assert abs(d_slope - d_field) < 0.1
from_atoms = d_field + spacing / 2
assert d_field > 0.5 and from_atoms > 10 * abs(d_slope - d_field)

# At 0.6 nm the charge lies inside the grid, but g(k) continues exp(kz) past
# it.  This makes the full response there about 0.0015 eV too negative.
rows = []
for height_nm in (0.6, 1.0, 2.0):
    height = height_nm / NM                  # from outermost atomic plane
    w_resp = image_energy(g2, height - spacing / 2)
    w_cent = -1 / (4 * (height - from_atoms))
    w_atom = -1 / (4 * height)
    rows.append((height_nm, w_resp * EV, w_cent * EV, w_atom * EV))
    assert abs(w_atom - w_resp) > 5 * abs(w_cent - w_resp)
    if height_nm >= 1:
        assert abs(w_cent / w_resp - 1) < 0.02

# Sizes of neglected effects
gap = 1.0 / NM - from_atoms
ion_field = 2 / gap**2
ion_shift = shift * ion_field / F
G_surf = 4 * pi / (np.sqrt(3) * a_lat / np.sqrt(2))
wkb = 2 * quad(lambda s: np.sqrt(2 * max(work - F * s, 0)), 0, work / F)[0]

print("MODEL 1: corrugated local metal (atomic units)")
print(f"centroid of induced charge          {d1:.5f} bohr")
print(f"zero of extrapolated potential      {zero1:.5f} bohr")
for k, dv in zip((0.1, 0.05), dev_k):
    print(f"ln g/(2k) - centroid, k={k:.2f}/bohr   {dv:.6f} bohr")
print(f"ratio of these deviations           {ratio_k:.3f}")
for s, p in zip(heights1, plane1):
    print(f"plane from energy at z={s:.0f} bohr      {p:.5f} bohr")
print(f"ratio of energy-plane deviations    {ratio_w:.3f}")
print(f"ratio expected from inverse square  {expected_w:.3f}")
print("MODEL 2: jellium slab, aluminium-like density, LDA")
print(f"lattice constant (rough, input)     {a_lat*NM:.3f} nm")
print(f"number of layers                    {layers}")
print(f"layer spacing                       {spacing*NM:.4f} nm")
print(f"slab thickness                      {L*NM:.3f} nm")
print(f"electron density                    {n0/NM**3:.1f} per nm3")
print(f"density parameter rs                {rs:.3f} bohr")
print(f"grid spacing                        {h*NM:.5f} nm")
print(f"occupied subbands                   {ground[2]}")
print(f"work function of the slab           {work*EV:.2f} eV")
print(f"applied field                       {F*MVCM:.2f} MV/cm")
print(f"half-slab charge / full screening   {screening:.4f}")
print("image plane measured from the jellium edge:")
print(f"  centroid, finite-field Kohn-Sham  {d_field*NM:.4f} nm")
print(f"  same in atomic units              {d_field:.3f} bohr")
print(f"  centroid, one-sided response      {d_lin*NM:.4f} nm")
print(f"  zero of extrapolated potential    {zero_lin*NM:.4f} nm")
print(f"  from g(k) at k={q_small:.3f}/bohr       {d_slope*NM:.4f} nm")
print(f"jellium edge above atomic plane     {spacing/2*NM:.4f} nm")
print(f"image plane above atomic plane      {from_atoms*NM:.4f} nm")
print("energy of unit charge (eV); height from atomic plane; first row: charge inside grid, full response slightly too negative")
print("height nm | full response | centroid | atomic plane")
for r in rows:
    print(f"{r[0]:.1f} | {r[1]:.4f} | {r[2]:.4f} | {r[3]:.4f}")
print("NEGLECTED EFFECTS")
print(f"spread of the roads, this slab only {abs(d_slope-d_field)*NM:.5f} nm")
print(f"plane shift in the applied field    {shift*NM:.5f} nm")
print(f"peak field, unit charge at 1 nm     {ion_field*MVCM:.1f} MV/cm")
print(f"plane shift scaled to that field    {ion_shift*NM:.5f} nm")
print(f"energy effect at 1 nm, at most      {ion_shift/gap*100:.2f} %")
print(f"corrugation factor exp(-G z), 1 nm  {np.exp(-G_surf/NM):.1e}")
print(f"kT/Fermi energy at 300 K            {KB_EV*300/(kF**2/2*EV):.5f}")
print(f"WKB emission factor, applied field, no image force  {np.exp(-wkb):.1e}")
print("all tests passed")
```

Running it gives:

```
MODEL 1: corrugated local metal (atomic units)
centroid of induced charge          -0.14687 bohr
zero of extrapolated potential      -0.14687 bohr
ln g/(2k) - centroid, k=0.10/bohr   0.006621 bohr
ln g/(2k) - centroid, k=0.05/bohr   0.001653 bohr
ratio of these deviations           4.006
plane from energy at z=10 bohr      -0.13706 bohr
plane from energy at z=20 bohr      -0.14442 bohr
ratio of energy-plane deviations    4.003
ratio expected from inverse square  3.942
MODEL 2: jellium slab, aluminium-like density, LDA
lattice constant (rough, input)     0.405 nm
number of layers                    9
layer spacing                       0.2338 nm
slab thickness                      2.104 nm
electron density                    180.6 per nm3
density parameter rs                2.074 bohr
grid spacing                        0.01169 nm
occupied subbands                   12
work function of the slab           3.77 eV
applied field                       10.28 MV/cm
half-slab charge / full screening   0.9935
image plane measured from the jellium edge:
  centroid, finite-field Kohn-Sham  0.0779 nm
  same in atomic units              1.472 bohr
  centroid, one-sided response      0.0778 nm
  zero of extrapolated potential    0.0767 nm
  from g(k) at k=0.001/bohr       0.0767 nm
jellium edge above atomic plane     0.1169 nm
image plane above atomic plane      0.1948 nm
energy of unit charge (eV); height from atomic plane; first row: charge inside grid, full response slightly too negative
height nm | full response | centroid | atomic plane
0.6 | -0.8893 | -0.8885 | -0.6000
1.0 | -0.4465 | -0.4471 | -0.3600
2.0 | -0.1993 | -0.1994 | -0.1800
NEGLECTED EFFECTS
spread of the roads, this slab only 0.00122 nm
plane shift in the applied field    0.00183 nm
peak field, unit charge at 1 nm     44.4 MV/cm
plane shift scaled to that field    0.00792 nm
energy effect at 1 nm, at most      0.98 %
corrugation factor exp(-G z), 1 nm  9.9e-12
kT/Fermi energy at 300 K            0.00222
WKB emission factor, applied field, no image force  8.1e-22
all tests passed
```
